# Logarithmic conductivity of a granular metal

In a film of metal grains separated by thin oxide, an electron that tunnels must pay a charging energy. Strong tunnelling screens this energy, but fluctuations of the grain voltages still reduce the conductivity by an amount logarithmic in temperature. The derivation below starts from the Ambegaokar–Eckern–Schön (AES) action and yields the logarithm, its prefactor and the constant beside it.

## 1. Premises and conventions

Units with $\hbar=k_B=1$ are used until numbers are inserted, so $T$ and all frequencies are energies. The elementary charge is $e>0$.

1. Identical grains form a cubic lattice in $d$ dimensions with spacing $a$ and periodic boundaries. The number of grains $N$ tends to infinity.
2. Each nearest-neighbour junction (bond) has conductance $G=2ge^2/\hbar$. Thus $g$ is the conductance per spin in units of $e^2/\hbar$.
3. Charging comes from the junction capacitance $C$, with $E_c=e^2/(2C)$.
4. The grains are in the normal state. Their mean level spacing is $\delta$, and $g\delta<T<gE_c$. In this window the AES action is taken as the description of the array.
5. The conductance $g$ is large, and the phases are periodic in imaginary time (zero winding number).

The phase $\phi_i$ of grain $i$ is the time integral of its voltage, in units of $\hbar/e$. For a bond $b=(i,j)$ write $\phi_b=\phi_i-\phi_j$. With $\beta=1/T$ and each bond counted once, the action is

$$
S=\sum_b\left[\int_0^\beta\! d\tau\,\frac{\dot\phi_b^2}{4E_c}
+2\pi g\int_0^\beta\!\!\int_0^\beta\! d\tau\,d\tau'\,\alpha(\tau-\tau')\sin^2\frac{\phi_b(\tau)-\phi_b(\tau')}{2}\right],
$$

$$
\alpha(\tau)=\frac{T^2}{\sin^2(\pi T\tau)} .
$$

The first term is the capacitor energy $CV^2/2$. The second describes tunnelling.

## 2. The kernel and Ohm's law

Let $\omega_m=2\pi mT$ with integer $m\ge1$. Substituting $x=\pi T\tau$ gives

$$
\int_0^\beta\! d\tau\,\alpha(\tau)(1-\cos\omega_m\tau)
=\frac{2T}{\pi}\int_0^\pi\! dx\,\frac{\sin^2 mx}{\sin^2x}=2mT=\frac{\omega_m}{\pi}.
$$

The last integral equals $m\pi$ because $\sin^2mx/\sin^2x=|\sum_{k=0}^{m-1}e^{2ikx}|^2$, and each of the $m$ orthogonal exponentials contributes $\pi$.

Use the Fourier convention $\phi(\tau)=T\sum_m\phi_m e^{-i\omega_m\tau}$. Replacing $\sin^2(y/2)$ by $y^2/4$ gives the Gaussian action

$$
S_0=\frac T2\sum_b\sum_m\kappa(\omega_m)|\phi_{b,m}|^2,\qquad
\kappa(\omega)=2g|\omega|+\frac{\omega^2}{2E_c}.
$$

A conductance $G$ in parallel with a capacitance $C$ contributes $(G|\omega|+C\omega^2)/e^2$ to such a kernel. The linear term therefore confirms $G=2ge^2/\hbar$. The two terms are equal at

$$\omega_c=4gE_c .$$

Below $\omega_c$ the junction responds mainly as a resistor, and above it mainly as a capacitor.

## 3. Phase fluctuations on one bond

Transform the grain phases to lattice momentum $\mathbf q$, measured in units of $1/a$. The sum over bonds becomes $\sum_{\mathbf q}\varepsilon_{\mathbf q}|\phi_{\mathbf q,m}|^2$, with $\varepsilon_{\mathbf q}=2\sum_{\mu=1}^d(1-\cos q_\mu)$. Each mode then has the propagator $1/(\varepsilon_{\mathbf q}\kappa)$. For a bond along $x$ the propagator is

$$
\Pi(\omega)=\frac1{\kappa(\omega)}\,\frac1N\sum_{\mathbf q\ne0}\frac{2(1-\cos q_x)}{\varepsilon_{\mathbf q}}
\;\longrightarrow\;\frac1{d\,\kappa(\omega)} .
$$

The limit follows from symmetry. The $d$ directions give equal sums, and together they give $(N-1)/N$. This step produces the factor $1/d$ in every dimension.

Define $D(\tau)=\tfrac12\langle[\phi_b(\tau)-\phi_b(0)]^2\rangle$. Then

$$
D(\tau)=2T\sum_{m\ge1}\Pi(\omega_m)(1-\cos\omega_m\tau),\qquad
\Pi(\omega_m)=\frac{1}{2gd\,\omega_m(1+\omega_m/\omega_c)} .
$$

The static mode drops out of the phase difference. A Gaussian variable of zero mean and variance $2D$ satisfies $\langle\cos\Delta\phi\rangle=e^{-D}$, where $\Delta\phi=\phi_b(\tau)-\phi_b(\tau')$.

## 4. Response to a uniform field

Apply a uniform electric field along $x$. It adds the same phase $A(\tau)$ to every $x$-bond, so that $\phi_b\to\phi_b+A$. Expand the tunnelling term, with $\Delta A=A(\tau)-A(\tau')$:

$$
\sin^2\frac{\Delta\phi+\Delta A}{2}=\sin^2\frac{\Delta\phi}2+\frac12\sin\Delta\phi\,\Delta A+\frac14\cos\Delta\phi\,(\Delta A)^2+\dots
$$

Let $S_1$ and $S_2$ be the parts of the action linear and quadratic in $A$. To second order in $A$, the effective action is $\langle S_2\rangle-\tfrac12\langle S_1^2\rangle$.

**The term with $S_1$.** In $\sin\Delta\phi=\Delta\phi-(\Delta\phi)^3/6+\dots$, the linear part sums to zero over the $x$-bonds, because phase differences cancel around a closed row of grains. The capacitor's cross term vanishes for the same reason. What remains in $S_1$ is of order $g\phi^3$. Each propagator brings $1/g$, so $\langle S_1^2\rangle$ is of order $g^2g^{-3}=g^{-1}$.

**The term with $S_2$.** Its leading value is of order $g$, and Gaussian fluctuations correct it at order $g^0$. The quartic part of the action, of order $g\phi^4$, changes $\langle S_2\rangle$ at order $g\cdot g\cdot g^{-3}=g^{-1}$.

To order $g^0$, the tunnelling response per $x$-bond is therefore the Gaussian average of $S_2$. It has the form $\frac T2\sum_n K(\Omega_n)|A_n|^2$, with

$$
K(\Omega_n)=2\pi g\int_0^\beta\! d\tau\,\alpha(\tau)\,e^{-D(\tau)}(1-\cos\Omega_n\tau),\qquad \Omega_n=2\pi nT .
$$

The bond voltage is $(\hbar/e)\,dA/dt$, so the tunnelling conductance is $(e^2/\hbar)K(\Omega)/\Omega$ continued to $\Omega\to-i\omega$. The capacitor adds $\Omega^2/(2E_c)$ to the response kernel, which contributes nothing at zero frequency after division by $\Omega$.

Setting $D=0$ gives $K_0=2g\Omega_n$. One bond carries the current of an area $a^{d-1}$ over a length $a$, hence

$$\sigma_0=\frac{2ge^2}{\hbar}\,a^{2-d}.$$

## 5. The first correction

Expand $e^{-D}\approx1-D$. The required product of cosines obeys

$$
(1-\cos u)(1-\cos v)=(1-\cos u)+(1-\cos v)-\tfrac12[1-\cos(u+v)]-\tfrac12[1-\cos(u-v)] .
$$

Applying the kernel integral of Section 2 to each term gives

$$
\int_0^\beta\! d\tau\,\alpha(\tau)(1-\cos\omega_m\tau)(1-\cos\Omega_n\tau)
=\frac{\omega_m+\Omega_n-|\omega_m-\Omega_n|}{2\pi}=\frac{\min(\omega_m,\Omega_n)}{\pi}.
$$

The correction to the response is therefore

$$
\delta K(\Omega_n)=-\frac{2T}{d}F(n),\qquad
F(n)=\sum_{m\ge1}\frac{\min(m,n)}{m(1+m/M)},\qquad
M=\frac{\omega_c}{2\pi T}=\frac{2gE_c}{\pi T}.
$$

**Summation.** Split the sum at $m=n$ and use the digamma function $\psi$:

$$
F(n)=(M+n)\psi(M+n+1)-M\psi(M+1)-n\psi(n+1).
$$

This function is analytic for $\mathrm{Re}\,n>-1$ and grows only logarithmically at large $|n|$ in the right half-plane. By Carlson's theorem it is the unique continuation from the integers with subexponential growth there.

**Zero frequency.** Since $K_0=4\pi gTn$ and $F(0)=0$, the limit $n\to0$ gives

$$
\frac{\sigma}{\sigma_0}=1-\frac{B(M)}{2\pi dg},\qquad
B(M)=F'(0)=\psi(1+M)+\gamma+M\psi'(1+M),
$$

where $\gamma$ is Euler's constant.

**The logarithm.** For large $M$, the standard expansions of $\psi$ and $\psi'$ give $B=\ln M+1+\gamma+1/(12M^2)+\dots$. The terms in $1/M$ cancel. Inserting $M$ yields

$$
\boxed{\;\sigma=\sigma_0\left[1-\frac1{2\pi dg}\ln\frac{b\,gE_c}{T}\right],\qquad b=\frac2\pi e^{1+\gamma}\;}
$$

with $b=$ 3.08. The number $b$ belongs to the junction-capacitance model of premise 3. To logarithmic accuracy it is dropped:

$$
\sigma\simeq\sigma_0\left[1-\frac1{2\pi dg}\ln\frac{gE_c}{T}\right].
$$

## 6. Which frequencies produce the logarithm

The same function has a real-frequency form. With $x=\omega/(2T)$,

$$
B(M)=\int_0^\infty\frac{dx}{x}\,\frac{h(x)}{1+x^2/(\pi M)^2},\qquad h(x)=\frac{d}{dx}(x\coth x).
$$

To prove this, insert $x\coth x=1+2\sum_{m\ge1}x^2/(x^2+\pi^2m^2)$ and integrate term by term. The result is $\sum_{m\ge1}M(2m+M)/[m(m+M)^2]$, which is also the series for $\psi(1+M)+\gamma+M\psi'(1+M)$.

At small $x$, $h\approx2x/3$, so frequencies far below $T$ do not produce a logarithm. At large $x$, $h\to1$, and the integrand is $1/x$ until the capacitor cuts it off at $\omega_c=4gE_c$. The logarithm thus collects voltage fluctuations between $T$ and $gE_c$.

## 7. Flow, critical conductance and gap scale

Now remove the phase modes in a thin frequency shell from $\Lambda$ to $\Lambda-d\Lambda$, with $\Omega_n<\Lambda\ll\omega_c$. By Section 5, one positive Matsubara frequency in the shell changes $K$ by $-2T\Omega_n/(d\Lambda_m)$, where $\Lambda_m$ is its value. The shell holds $d\Lambda/(2\pi T)$ such frequencies. Writing $\mathrm d\ell=d\Lambda/\Lambda>0$ for the logarithmic width of the shell, and comparing with $K_0=2g\Omega_n$, one finds

$$
\delta g=-\frac{1}{2\pi d}\,\mathrm d\ell .
$$

The shift is independent of $g$. Assume that the slow phases retain the periodic AES form with the reduced $g$. Repeating the step from $gE_c$ down to $T$ gives

$$
g(T)=g-\frac1{2\pi d}\ln\frac{gE_c}{T},
$$

which agrees with the conductivity above.

**Critical conductance.** The lower edge of the window is $T\sim g\delta$. There the running conductance is $g-\ln(E_c/\delta)/(2\pi d)$. In three dimensions, take as a further premise that coherent motion below $g\delta$ leaves a positive conductance finite. Extrapolating the flow to zero then estimates the metal–insulator boundary:

$$
g_c\simeq\frac1{2\pi d}\ln\frac{E_c}{\delta},\qquad d=3 .
$$

**Gap scale.** For $g<g_c$, the extrapolated conductance vanishes at a temperature above $g\delta$. For grains without offset charges, identify this scale with the Mott gap:

$$
\Delta_M\sim gE_c\,e^{-2\pi dg}.
$$

Both results are estimates, because the flow was derived at large $g$. Keeping $b$ in the logarithm would add $\ln b/(2\pi d)$ to $g_c$ and multiply $\Delta_M$ by $b$.

## 8. A slope that measures the grain spacing

Differentiating the boxed result with respect to $\ln T$ gives

$$
\frac{d\sigma}{d\ln T}=\frac{\sigma_0}{2\pi dg}=\frac{e^2}{\pi d\,\hbar}\,a^{2-d}.
$$

The conductance $g$, the charging energy and $b$ have all cancelled. Within this model, the slope of $\sigma$ against $\ln T$ in a three-dimensional film therefore determines $a$.

## 9. Numerical illustration: a granular aluminium film

Consider a three-dimensional model film of aluminium grains with oxide junctions, held above its superconducting transition. The assumed parameters are $g=$ 2, $E_c=$ 20 meV, $\delta=$ 0.2 meV and $a=$ 10 nm. The results belong to this model.

With $k_B$ restored, the window runs from $g\delta/k_B=$ 4.64 K to $gE_c/k_B=$ 464 K. The uncorrected conductivity is $\sigma_0=$ 9.74 × 10⁴ S/m. The table uses the full function $B(M)$ and compares it with the leading logarithm, for which $b$ is dropped.

| $T$ (K) | $B(M)$ | $\sigma/\sigma_0$, full | $\sigma/\sigma_0$, leading logarithm | $\sigma$ (S/m), full |
|---|---|---|---|---|
| 10 | 4.96 | 0.868 | 0.898 | 8.45 × 10⁴ |
| 20 | 4.27 | 0.887 | 0.917 | 8.63 × 10⁴ |
| 40 | 3.58 | 0.905 | 0.935 | 8.81 × 10⁴ |

Cooling lowers the conductivity. The slope formula gives 2580 S/m per unit of $\ln T$.

The estimated critical conductance is $g_c=$ 0.244, so the film lies on the metallic side. For a second film with the same $E_c$ and $\delta$ but an assumed $g=$ 0.15, the conductance is below $g_c$. Its extrapolated gap scale is $\Delta_M\sim$ 0.18 meV, or $\Delta_M/k_B\sim$ 2.1 K.